# Fermi energy and degeneracy of a two-dimensional electron gas in GaN: a numerical check

```python
# Result under test: a 2D electron gas of sheet density n and mass m in one
# spin-degenerate parabolic subband has E_F = pi hbar^2 n/m and
# mu(T) = kT ln(exp(E_F/kT)-1), both measured from the subband bottom.
# For n = 1e13 cm^-2, m = 0.2 m_e this is degenerate at 300 K.
# A Schroedinger-Poisson model then checks the one-subband assumption.
# Internal units: eV and nm; sheet densities in nm^-2 (1e14 cm^-2 = 1 nm^-2).
import numpy as np
from scipy import constants as c
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

CM2 = 1e-14                       # one cm^-2 expressed in nm^-2
mass = 0.2                        # in electron masses
density = 1e13 * CM2
temperature = 300.0               # K
eps_r = 9.5                       # rough static permittivity of GaN
gap = 3.4                         # eV, rough gap of GaN
mobility = 1500.0                 # cm2/Vs, rough room-temperature value
kB = c.k / c.e                    # eV/K
kT = kB * temperature
kinetic = c.hbar**2 / (2 * mass * c.m_e) / c.e * 1e18   # hbar^2/2m, eV nm^2
coulomb = c.e / (eps_r * c.epsilon_0) * 1e9             # e^2/eps, eV nm
dos = 1 / (2 * np.pi * kinetic)   # both spins, per eV per nm^2


def fermi_energy(n):
    return np.pi * c.hbar**2 * n * 1e18 / (mass * c.m_e) / c.e


def chemical_potential(n, thermal):
    return thermal * np.log(np.expm1(fermi_energy(n) / thermal))


# Explicit plane-wave states of a periodic square box
box = 1000.0                      # nm
index = np.arange(-400, 401)
kx, ky = np.meshgrid(2 * np.pi * index / box, 2 * np.pi * index / box)
k_states = np.sort(np.hypot(kx, ky).ravel())
e_states = kinetic * k_states**2


def mu_from_sum(n, thermal):
    def excess(mu):
        return 2 * expit((mu - e_states) / thermal).sum() / box**2 - n
    return brentq(excess, -0.5, 0.5, xtol=1e-12)


EF = fermi_energy(density)
kF = np.sqrt(2 * np.pi * density)
pairs = int(round(density * box**2 / 2))
EF_count = e_states[pairs - 1]
assert abs(EF_count / EF - 1) < 0.005      # finite-box shell structure

mu = chemical_potential(density, kT)
mu_count = mu_from_sum(density, kT)
mu_hot = chemical_potential(density, kB * 500)
low_density = 1e11 * CM2
mu_low = chemical_potential(low_density, kT)
assert abs(mu_count - mu) < 1e-6
assert abs(mu_from_sum(density, kB * 500) - mu_hot) < 1e-6
assert abs(mu_from_sum(low_density, kT) - mu_low) < 1e-6
assert EF > 4 * kT and mu > 4 * kT and mu_low < 0

bottom_occupation = 1 - np.exp(-EF / kT)
assert abs(expit(mu_count / kT) - bottom_occupation) < 1e-6
n_cross = dos * kT * np.log(2)
T_cross = EF / (kB * np.log(2))
assert abs(mu_from_sum(n_cross, kT)) < 1e-6
# At T_cross the box sum would need a larger k range, so integrate instead
energy = np.linspace(0, 40 * kB * T_cross, 200001)
n_at_T_cross = dos * np.trapezoid(expit(-energy / (kB * T_cross)), energy) \
    if hasattr(np, "trapezoid") else \
    dos * np.trapz(expit(-energy / (kB * T_cross)), energy)
assert abs(n_at_T_cross / density - 1) < 1e-5

weights = expit((mu_count - e_states) / kT)
mean_energy = (weights * e_states).sum() / weights.sum()
mean_formula = EF / 2 + np.pi**2 * kT**2 / (6 * EF)
assert abs(mean_energy / mean_formula - 1) < 0.01   # exponential remainder
einstein = EF / bottom_occupation
step = 0.001
einstein_count = (mu_from_sum(density * (1 + step), kT)
                  - mu_from_sum(density * (1 - step), kT)) / (2 * step)
assert abs(einstein_count / einstein - 1) < 1e-4

# Nonparabolicity: conduction band coupled to one valence band
EF_nonpar = gap / 2 * (np.sqrt(1 + 4 * EF / gap) - 1)
coupling = np.sqrt(gap * kinetic) * kF
two_band = np.linalg.eigvalsh([[0, coupling], [coupling, -gap]])[-1]
assert abs(two_band - EF_nonpar) < 1e-10

# Bare exchange at the subband bottom, strictly two-dimensional gas
exchange = coulomb * kF / (4 * np.pi)
exchange_sum = (coulomb / (2 * k_states[1:pairs])).sum() / box**2
assert abs(exchange_sum / exchange - 1) < 0.01      # omitted k=0 cell
bohr = 4 * np.pi * 2 * kinetic / coulomb
r_s = 1 / (np.sqrt(np.pi * density) * bohr)

tau = mass * c.m_e * mobility * 1e-4 / c.e
broadening = c.hbar / tau / c.e

# Confined levels: hard wall at z=0, finite differences
h = 0.1
z = h * np.arange(1, 601)


def levels(potential, count=20):
    diagonal = 2 * kinetic / h**2 + potential
    off = np.full(len(z) - 1, -kinetic / h**2)
    e, v = eigh_tridiagonal(diagonal, off, select="i",
                            select_range=(0, count - 1))
    return e, v / np.sqrt(h)


field = coulomb * density         # eV/nm, at the interface without depletion
airy_levels = -ai_zeros(3)[0] * (kinetic * field**2)**(1 / 3)
assert np.allclose(levels(field * z, 3)[0], airy_levels, rtol=0.005)


def self_consistent(depletion):
    potential = 0.5 * field * z
    for iteration in range(1500):
        e, v = levels(potential)

        def populations(level):
            return dos * kT * np.logaddexp(0, (level - e) / kT)
        level = brentq(lambda x: populations(x).sum() - density,
                       e[0] - 1, e[0] + 1, xtol=1e-13)
        pop = populations(level)
        rho = (v**2) @ pop
        enclosed = h * (np.cumsum(rho) - rho / 2)
        slope = coulomb * (depletion + density - enclosed)
        slope0 = coulomb * (depletion + density)
        all_slopes = np.concatenate(([slope0], slope))
        new = np.cumsum(h * (all_slopes[1:] + all_slopes[:-1]) / 2)
        change = np.max(np.abs(new - potential))
        if change < 1e-6:
            break
        potential += 0.1 * (new - potential)
    assert change < 1e-6
    mean_z = h * (rho * z).sum() / density
    return e[1] - e[0], level - e[0], pop / density, mean_z


depletions = [0.5e12, 1e12, 2e12]
wells = [self_consistent(d * CM2) for d in depletions]
shares = [w[2][0] for w in wells]
assert shares[0] < shares[1] < shares[2] < 1
assert all(w[1] > 2 * kT for w in wells)
assert all(w[1] < mu for w in wells)
assert all(w[2][-1] < 1e-3 for w in wells)   # enough subbands retained

print(f"sheet density: {density/CM2:.2e} cm^-2; mass: {mass} m_e")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"rough inputs: eps_r {eps_r}, gap {gap} eV, "
      f"mobility {mobility:.0f} cm2/Vs")
print(f"density of states: {dos/CM2:.3e} per eV per cm^2")
print(f"Fermi wavevector: {kF:.4f} nm^-1")
print(f"Fermi energy, formula: {EF:.4f} eV = {EF*c.e:.3e} J")
print(f"Fermi energy, counted in box of side {box:.0f} nm: "
      f"{EF_count:.4f} eV")
print(f"E_F/kT at 300 K: {EF/kT:.3f}")
print(f"mu at 300 K, formula: {mu:.5f} eV; state sum: {mu_count:.5f} eV")
print(f"E_F - mu at 300 K: {(EF-mu)*1e3:.3f} meV")
print(f"occupation of subband bottom at 300 K: {bottom_occupation:.4f}")
print(f"at 500 K: mu {mu_hot:.4f} eV; E_F/kT {EF/(kB*500):.3f}")
print(f"Fermi temperature E_F/k: {EF/kB:.0f} K")
print(f"temperature where mu = 0: {T_cross:.0f} K")
print(f"density where mu = 0 at 300 K: {n_cross/CM2:.3e} cm^-2")
print(f"contrast 1e11 cm^-2: E_F {fermi_energy(low_density):.5f} eV, "
      f"mu(300 K) {mu_low:.4f} eV")
print(f"mean in-plane energy: sum {mean_energy:.5f} eV, "
      f"formula {mean_formula:.5f} eV")
print(f"Einstein ratio D/mobility: {einstein:.4f} V; kT/e: {kT:.4f} V")
print(f"sheet charge: {density*1e18*c.e*100:.3f} uC/cm2")
print(f"interface field without depletion: {field*10:.3f} MV/cm")
print(f"nonparabolic E_F: {EF_nonpar:.4f} eV; "
      f"lowering {(EF-EF_nonpar)*1e3:.2f} meV")
print(f"E_F if mass is 10% larger: {EF/1.1:.4f} eV")
print(f"effective Bohr radius: {bohr:.3f} nm; r_s: {r_s:.3f}")
print(f"bare 2D exchange shift of subband bottom: -{exchange:.4f} eV")
print(f"scattering time: {tau*1e15:.1f} fs; "
      f"hbar/tau: {broadening*1e3:.2f} meV")
print("Schroedinger-Poisson at 300 K (Hartree, hard wall):")
for d, (spacing, height, part, mean_z) in zip(depletions, wells):
    print(f" depletion {d:.1e} cm^-2: E2-E1 {spacing:.4f} eV, "
          f"mu-E1 {height:.4f} eV = {height/kT:.2f} kT")
    print(f"  shares: first {part[0]:.3f}, second {part[1]:.3f}, "
          f"higher {part[2:].sum():.3f}; mean depth {mean_z:.2f} nm")
print("success")
```

Output:

```
sheet density: 1.00e+13 cm^-2; mass: 0.2 m_e
temperature: 300 K; kT: 0.02585 eV
rough inputs: eps_r 9.5, gap 3.4 eV, mobility 1500 cm2/Vs
density of states: 8.355e+13 per eV per cm^2
Fermi wavevector: 0.7927 nm^-1
Fermi energy, formula: 0.1197 eV = 1.918e-20 J
Fermi energy, counted in box of side 1000 nm: 0.1197 eV
E_F/kT at 300 K: 4.630
mu at 300 K, formula: 0.11944 eV; state sum: 0.11944 eV
E_F - mu at 300 K: 0.253 meV
occupation of subband bottom at 300 K: 0.9902
at 500 K: mu 0.1169 eV; E_F/kT 2.778
Fermi temperature E_F/k: 1389 K
temperature where mu = 0: 2004 K
density where mu = 0 at 300 K: 1.497e+12 cm^-2
contrast 1e11 cm^-2: E_F 0.00120 eV, mu(300 K) -0.0788 eV
mean in-plane energy: sum 0.06872 eV, formula 0.06903 eV
Einstein ratio D/mobility: 0.1209 V; kT/e: 0.0259 V
sheet charge: 1.602 uC/cm2
interface field without depletion: 1.905 MV/cm
nonparabolic E_F: 0.1158 eV; lowering 3.94 meV
E_F if mass is 10% larger: 0.1088 eV
effective Bohr radius: 2.514 nm; r_s: 0.710
bare 2D exchange shift of subband bottom: -0.1201 eV
scattering time: 170.6 fs; hbar/tau: 3.86 meV
Schroedinger-Poisson at 300 K (Hartree, hard wall):
 depletion 5.0e+11 cm^-2: E2-E1 0.1258 eV, mu-E1 0.1071 eV = 4.14 kT
  shares: first 0.898, second 0.085, higher 0.017; mean depth 2.44 nm
 depletion 1.0e+12 cm^-2: E2-E1 0.1376 eV, mu-E1 0.1108 eV = 4.29 kT
  shares: first 0.929, second 0.066, higher 0.005; mean depth 2.20 nm
 depletion 2.0e+12 cm^-2: E2-E1 0.1654 eV, mu-E1 0.1158 eV = 4.48 kT
  shares: first 0.970, second 0.030, higher 0.001; mean depth 1.95 nm
success
```
